Stability, oscillation and accuracy of the theta scheme for heat conduction, with an explicit convective surface node

A time step for a thermal simulation has to meet four separate demands: errors must not grow, short-wave components should not flip sign, temperatures should stay within physical bounds, and the truncation error should be small. Each demand gives its own condition on the step.

1. Premises and conventions

Heat flows along x in a solid with constant conductivity κ, constant heat capacity per volume C and no internal source. With α = κ/C the temperature T(x, t) obeys

T_t = α T_xx. (1)

Subscripts t and x denote partial derivatives. The grid is uniform, with x_j = jΔx and t_n = nΔt, and T_j^n is the numerical temperature at node j and time level n. The second difference and the mesh ratio are

δ²T_j = T_{j+1} − 2T_j + T_{j−1}, r = αΔt/Δx² > 0.

The theta scheme weights the new time level by θ and the old one by 1 − θ, with 0 ≤ θ ≤ 1:

T_j^{n+1} − T_j^n = r [θ δ²T_j^{n+1} + (1 − θ) δ²T_j^n]. (2)

The choice θ = 0 is the explicit scheme, θ = 1/2 is Crank–Nicolson, and θ = 1 is fully implicit.

Sections 2 to 4 treat interior nodes, without the influence of a boundary. "Stable" there means that no Fourier mode grows in magnitude.

2. Amplification factor and stability

Equation (2) is linear with constant coefficients, so each Fourier mode can be followed separately. Insert T_j^n = Gⁿ exp(ikjΔx), where k is a real wave number and i the imaginary unit. The second difference multiplies the mode by

exp(ikΔx) − 2 + exp(−ikΔx) = 2cos(kΔx) − 2 = −4S, S = sin²(kΔx/2).

Dividing (2) by the mode at level n gives

G − 1 = −4rS [θG + 1 − θ].

Collecting the terms in G yields

G = [1 − 4(1 − θ)rS] / [1 + 4θrS] = 1 − 4rS/(1 + 4θrS). (3)

The denominator is positive. The second form shows that G ≤ 1, so growth can occur only through G < −1. Its derivative with respect to S is

dG/dS = −4r/(1 + 4θrS)² < 0.

The smallest G therefore belongs to the largest S, which is S = 1. This is the mode that alternates in sign from node to node.

The condition G ≥ −1 at S = 1 reads

4r/(1 + 4θr) ≤ 2.

Multiplying by the positive denominator and rearranging gives

2r(1 − 2θ) ≤ 1. (4)

If θ ≥ 1/2, the left side is not positive and (4) holds for every r. If θ < 1/2, division by the positive factor 2(1 − 2θ) gives

r ≤ 1/[2(1 − 2θ)]. (5)

For the explicit scheme this is r ≤ 1/2.

3. Oscillation in time

Under (1), a Fourier mode decays by the factor exp(−αk²Δt) per step, which is positive. A negative G instead reverses the sign of the mode at each step. Since G is smallest at S = 1, no mode reverses if the numerator of (3) is non-negative there:

4(1 − θ)r ≤ 1. (6)

For θ < 1 this means r ≤ 1/[4(1 − θ)]. For θ = 1 it holds for every r.

Stability does not imply freedom from oscillation. At S = 1 and θ > 0, the limit of large r is

G → 1 − 1/θ.

For Crank–Nicolson this limit is −1. A large step then leaves the shortest mode almost undamped and alternating in time, although the scheme is stable.

4. Accuracy

Now let T be a smooth solution of (1), and insert it into the scheme. The residual τ is defined as the left side of (2) minus its right side, divided by Δt. Taylor expansion about (x_j, t_n) gives the time difference

(T_j^{n+1} − T_j^n)/Δt = T_t + (Δt/2) T_tt + O(Δt²)

and the second difference

δ²T_j/Δx² = T_xx + (Δx²/12) T_xxxx + O(Δx⁴).

The weighted second difference contains the new level with weight θ. Moving that level back to t_n adds θΔt T_xxt, so that

[θ δ²T_j^{n+1} + (1 − θ) δ²T_j^n]/Δx² = T_xx + θΔt T_xxt + (Δx²/12) T_xxxx + higher terms.

The higher terms are of order Δt², ΔtΔx² and Δx⁴. Equation (1) supplies T_xxt = αT_xxxx and T_tt = α²T_xxxx. Subtracting, and using αΔt = rΔx², gives

τ = −αΔx² [1/12 + r(θ − 1/2)] T_xxxx + higher terms. (7)

The sign follows from the definition of τ. Moved to the right side of the heat equation, the same term appears with a plus sign: to this order the scheme follows

T_t = αT_xx + αΔx² [1/12 + r(θ − 1/2)] T_xxxx.

The amplification factor confirms this. With q = kΔx, expansion of (3) for small q gives

ln G = −rq² + rq⁴ [1/12 + r(θ − 1/2)] + O(q⁶). (8)

The solution of (1) has the logarithm −rq². A positive bracket therefore means that long waves decay too slowly in the computation, and a negative bracket that they decay too fast.

The bracket vanishes for

θ = 1/2 − 1/(12r). (9)

This value lies in the permitted range 0 ≤ θ ≤ 1 if r ≥ 1/6. At r = 1/6 it is θ = 0, the explicit scheme. If r is held fixed while the grid is refined, Δt is proportional to Δx², and the remaining residual is O(Δx⁴) instead of O(Δx²).

The choice (9) is also stable. It gives 1 − 2θ = 1/(6r), so the left side of (4) equals 1/3. The oscillation condition (6) becomes 2r + 1/3 ≤ 1, or r ≤ 1/3.

Summary for three common weights:

θ = 0: stable for r ≤ 1/2; no sign reversal for r ≤ 1/4; error bracket 1/12 − r/2.
θ = 1/2: stable for every r; no sign reversal for r ≤ 1/2; error bracket 1/12.
θ = 1: stable for every r; no sign reversal for every r; error bracket 1/12 + r/2.

5. The explicit convective surface node

Let the solid occupy x ≥ 0, with node 0 on its surface. A coolant at constant temperature T∞ exchanges heat with the surface through a constant coefficient h. Node 0 represents a half cell of thickness Δx/2. Per unit area, its explicit energy balance is

(CΔx/2)(T_0^{n+1} − T_0^n)/Δt = h(T∞ − T_0^n) + κ(T_1^n − T_0^n)/Δx.

Multiply by 2Δt/(CΔx) and define the cell Biot number B = hΔx/κ > 0. The result is

T_0^{n+1} = [1 − 2r(1 + B)] T_0^n + 2r T_1^n + 2rB T∞. (10)

The three coefficients add up to 1. They are all non-negative exactly when

r(1 + B) ≤ 1/2. (11)

The new surface temperature is then a weighted mean of T_0^n, T_1^n and T∞. Condition (11) also implies r < 1/2, so each explicit interior update,

T_j^{n+1} = (1 − 2r)T_j^n + r(T_{j+1}^n + T_{j−1}^n),

is a weighted mean too. No step can then create a temperature outside the range spanned by the old nodal values and T∞. If (11) is violated, the first coefficient in (10) is negative: a hotter surface now gives a colder surface one step later.

The surface node also affects accuracy. The boundary condition of the continuous problem is κT_x = h(T − T∞) at x = 0, so B(T∞ − T_0) = −ΔxT_x. The spatial part of the surface update becomes

(2α/Δx²)[T_1 − T_0 − ΔxT_x] = αT_xx + (αΔx/3)T_xxx + O(Δx²).

The residual at this node thus contains a term of first order in Δx. Setting r = 1/6 cancels the leading interior error but not this surface term.

6. Positivity is stricter than stability

Let the far end, node M with M ≥ 2, have a fixed temperature. The difference e between two numerical solutions with the same T∞ and the same end temperature obeys e^{n+1} = (1 − rA)e^n, where

(Ae)_0 = 2(1 + B)e_0 − 2e_1,
(Ae)_j = 2e_j − e_{j+1} − e_{j−1} for 1 ≤ j ≤ M − 1, e_M = 0.

Give node 0 the weight 1/2 and the other nodes the weight 1. In the weighted inner product A is symmetric, and

e·Ae = B e_0² + Σ (e_{j+1} − e_j)², summed over j = 0 to M − 1.

This is positive unless e = 0. The eigenvalues μ of A are therefore real and positive, and its eigenvectors form a complete set. Each eigenvector is multiplied by 1 − rμ per step, so errors do not grow in the weighted norm if rμ ≤ 2 for the largest μ.

To bound μ, try the surface pattern e_j = (−p)^j with 0 < p < 1. The interior rows give μ = 2 + p + 1/p, and the surface row gives μ = 2(1 + B) + 2p. Equating them leads to p² + 2Bp − 1 = 0, with the positive root

p = √(1 + B²) − B.

The corresponding value is

μ_s = 2 + 2√(1 + B²). (12)

No eigenvalue of the finite grid exceeds μ_s. To see this, let Au = μu and choose the node m at which |u_j|/p^j has its largest value c. Taking magnitudes in row m gives

μ|u_m| ≤ Σ |A_mj||u_j| ≤ c Σ |A_mj| p^j ≤ c μ_s p^m = μ_s|u_m|.

The last inequality is an equality in every row but the final one, where the term for node M is missing. Hence a sufficient condition for stability is

r ≤ 1/[1 + √(1 + B²)]. (13)

On a grid that extends without end, the surface pattern itself is a bounded mode. It grows if (13) is violated, so the bound cannot be relaxed for grids of every length.

For B > 0 we have 1 < √(1 + B²) < 1 + 2B. The limit (13) is therefore below the interior limit 1/2 but above the positivity limit 1/[2(1 + B)]. Between the last two limits the computation is stable and can still produce temperatures outside the physical range.

7. Numerical illustration: a cooled alumina plate

Consider a model alumina plate that carries a power device and is liquid-cooled on one face. Its assumed properties are κ = 30 W/(m K) and C = 3 J/(cm³ K), and the assumed heat transfer coefficient is h = 2 W/(cm² K). The node spacing is 0.5 mm. There are ten unknown nodes, j = 0 to 9, and node 10 is held at the coolant temperature of 300 K. The plate is thus 5.00 mm thick.

The diffusivity is α = 10.0 mm²/s, and the cell Biot number is B = 0.333. The explicit scheme then has these limits on Δt:

Interior stability, r ≤ 1/2: 12.50 ms.
Stability with the surface node, condition (13): 12.17 ms.
Positivity at the surface, condition (11): 9.375 ms.
Cancellation of the leading interior error, r = 1/6: 4.167 ms.

Start with the surface node at 400 K and all other nodes at 300 K, as a test of the surface update. Take first a step of 11 ms, for which r = 0.440. This satisfies the interior limit and condition (13), but r(1 + B) = 0.587 violates (11). The coefficient of T_0^n in (10) is −0.173, and one step gives

T_0 = 282.7 K.

The surface has become colder than the coolant and every node in the plate, which the weighted-mean property would forbid. The scheme is nevertheless stable: the most negative factor 1 − rμ on this ten-node grid is −0.807, so the error is damped while it alternates.

Now reduce the step to 9 ms. Then r = 0.360 and r(1 + B) = 0.480, which satisfies (11). The coefficient of T_0^n is 0.0400, and one step gives

T_0 = 304.0 K.

This lies between the coolant temperature and the initial surface temperature. For this model plate, the surface positivity condition (11), rather than the interior stability limit, sets the largest explicit step that keeps every update a weighted mean.